# Why MP2 Overestimates the Basis-Set Error of CCSD: Helium Partial Waves: test program

```python
# Helium partial waves: MP2 versus CCSD (= FCI for two electrons). Hartree units.
# Result under test: increments dE_l = E(l)-E(l-1) of the correlation energy obey
#   dE_l -> -A lam^-4, lam = l+1/2, A[X] = 6 pi^2 int |X(r,r)|^2 r^5 dr,
# X = Phi (HF pair) for MP2, X = Psi (normalized correlated pair) for CCSD, so the
# interference factor f_l = dE_l(CCSD)/dE_l(MP2) -> A[Psi]/A[Phi] < 1.
# Psi/c0 = Phi+S+D (singles, doubles), g = 1/r12, Fock F = h+2J-K, J11 = <Phi|g|Phi>.
# Models: "ladder" keeps only the particle-particle ladder g D beyond MP2;
# "noladder" keeps all linear doubles terms except g D.
# Radial finite-element DVR; pair shell l is a matrix C_l[i,j] = u_l sqrt(w_i w_j).
import numpy as np, sympy as sp
from scipy.special import eval_legendre
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, cc
scf.hf.MUTE_CHKFILE = True
meV = 1e3*physical_constants['Hartree energy in eV'][0]
Z, LMAX = 2.0, 12

# ---- analytic ingredients: shells of r12, kinetic identity, energy integral
a, b = sp.symbols('a b', positive=True)          # a = r<, b = r>
for l in range(6):
    rho = a**(l+2)/((2*l+3)*b**(l+1)) - a**l/((2*l-1)*b**(l-1))
    gl = a**l/b**(l+1)
    proj = (2*l+1)/2*quad(lambda x: np.sqrt(1.36-1.2*x)*eval_legendre(l, x), -1, 1)[0]
    assert abs(proj-float(rho.subs({a: 0.6, b: 1}))) < 1e-9
    kin = lambda f, r: -(sp.diff(f, r, 2)+2*sp.diff(f, r)/r-l*(l+1)*f/r**2)/2
    assert sp.simplify(kin(rho/2, a)+kin(rho/2, b)+gl) == 0
    assert sp.simplify((sp.diff(rho, a)-sp.diff(rho, b)).subs(a, b)) == 0  # no kink
    val = 2*sp.integrate((a**2*gl*rho/2).subs(b, 1), (a, 0, 1))*sp.Rational(16, 2*l+1)
    assert val == sp.Rational(-96, (2*l-1)*(2*l+1)*(2*l+3)*(2*l+5))

# ---- grid, HF, MP2
def setup(n, kmax):
    edges = np.concatenate([[0.0], np.geomspace(0.12, 15.0, 15)])
    Pn = np.polynomial.legendre.Legendre.basis(n-1)
    x = np.concatenate([[-1.0], np.sort(Pn.deriv().roots().real), [1.0]])
    p = Pn(x); wx = 2/(n*(n-1)*p**2)
    dx = x[:, None]-x[None, :]+np.eye(n)
    Dm = p[:, None]/(p[None, :]*dx); np.fill_diagonal(Dm, 0.0)
    Dm[0, 0] = -n*(n-1)/4; Dm[-1, -1] = n*(n-1)/4
    M = (len(edges)-1)*(n-1)+1
    r, w, K = np.zeros(M), np.zeros(M), np.zeros((M, M))
    for e in range(len(edges)-1):
        s = slice(e*(n-1), e*(n-1)+n); width = edges[e+1]-edges[e]
        r[s] = edges[e]+(x+1)*width/2; w[s] += wx*width/2
        K[s, s] += Dm.T@(wx[:, None]*Dm)*2/width
    r, w, K = r[1:-1], w[1:-1], K[1:-1, 1:-1]
    T = K/np.sqrt(np.outer(w, w)); R = edges[-1]; q = r*np.sqrt(w)
    V = np.array([(2*k+1)*np.linalg.inv(T+np.diag(k*(k+1)/r**2))/np.outer(q, q)
                  + (np.outer(r, r)/R**2)**k/R for k in range(kmax+1)])  # Poisson kernels
    h = [T/2+np.diag(l*(l+1)/(2*r**2)-Z/r) for l in range(LMAX+1)]
    dens = np.linalg.eigh(h[0])[1][:, 0]**2
    for _ in range(80):
        c = np.linalg.eigh(h[0]+np.diag(V[0]@dens))[1][:, 0]
        dens = 0.5*dens+0.5*c**2
    c = c*np.sign(c.sum()); J = V[0]@c**2; phi2 = np.outer(c, c)
    eig = [np.linalg.eigh(h[l]+np.diag(2*J)-phi2*V[l]/(2*l+1)) for l in range(LMAX+1)]
    ef = np.array([e[0] for e in eig]); Uf = np.array([e[1] for e in eig])
    assert abs(abs(Uf[0][:, 0]@c)-1) < 1e-10
    src = np.array([V[l]*phi2/np.sqrt(2*l+1) for l in range(LMAX+1)])
    mask = np.ones_like(src); mask[0, 0, :] = 0; mask[0, :, 0] = 0
    den = np.where(mask > 0, ef[:, :, None]+ef[:, None, :]-2*ef[0, 0], 1.0)
    bt = mask*(Uf.transpose(0, 2, 1)@src@Uf)
    return r, w, V, h, c, J, ef, Uf, src, mask, den, bt, -(bt**2/den).sum(axis=(1, 2))

mp2_fine = setup(13, LMAX)[-1]
r, w, V, h, c, J, ef, Uf, src, mask, den, bt, mp2 = setup(10, 2*LMAX)
grid_err = np.max(np.abs(mp2/mp2_fine-1)); assert grid_err < 2e-3
N = len(r); J11 = J@c**2; eps = ef[0, 0]; EHF = 2*eps-J11; phi2 = np.outer(c, c)
xg, wg = np.polynomial.legendre.leggauss(40)
P = np.array([eval_legendre(k, xg) for k in range(2*LMAX+1)])
Pnorm = P[:LMAX+1]*np.sqrt((2*np.arange(LMAX+1)+1)/2.0)[:, None]
W = np.tensordot(np.einsum('ax,bx,kx,x->abk', Pnorm, Pnorm, P, wg), V, axes=1)
def g_in_basis(x, U, UT):
    m = len(x)
    return UT@np.einsum('abij,bij->aij', W[:m, :m], U@x@UT)@U

# ---- FCI (Davidson), ladder-only (conjugate gradients), no-ladder (direct)
eigh_h = [np.linalg.eigh(m) for m in h]
eh = np.array([e[0] for e in eigh_h]); Uh = np.array([e[1] for e in eigh_h])
UhT = np.ascontiguousarray(Uh.transpose(0, 2, 1)); UfT = np.ascontiguousarray(Uf.transpose(0, 2, 1))
def fci(L, guess):
    U, UT = Uh[:L+1], UhT[:L+1]; d = eh[:L+1, :, None]+eh[:L+1, None, :]
    t = (UT@guess@U).ravel(); B = np.empty((40, t.size)); HB = np.empty_like(B)
    Hs = np.zeros((40, 40))
    for m in range(40):
        for _ in range(2):
            t = t-B[:m].T@(B[:m]@t)
        B[m] = t/np.linalg.norm(t); x = B[m].reshape(d.shape)
        HB[m] = (d*x+g_in_basis(x, U, UT)).ravel()
        Hs[m, :m+1] = Hs[:m+1, m] = B[:m+1]@HB[m]
        ev, vec = np.linalg.eigh(Hs[:m+1, :m+1]); E = ev[0]
        x = vec[:, 0]@B[:m+1]; res = vec[:, 0]@HB[:m+1]-E*x
        t = res/np.maximum(np.abs(d.ravel()-E), 0.3)
        if res@t < 1e-16:
            C = U@x.reshape(d.shape)@UT
            return E, C*np.sign(c@C[0]@c)
    raise AssertionError('Davidson not converged')
def ladder(L):
    U, UT, d, mk, rhs = Uf[:L+1], UfT[:L+1], den[:L+1], mask[:L+1], bt[:L+1]
    x = np.zeros_like(rhs); res = -rhs; z = res/d; p = z; rz = np.sum(res*z)
    for _ in range(60):
        Ap = d*p+mk*g_in_basis(p, U, UT); al = rz/np.sum(p*Ap)
        x = x+al*p; res = res-al*Ap; z = res/d; rz_new = np.sum(res*z)
        if rz_new < 1e-16:
            return np.sum((rhs-res)*x), U@x@UT
        p = z+rz_new/rz*p; rz = rz_new
    raise AssertionError('CG not converged')
Ecc, Elad, direct, waves, nolad = [], [], [], {}, []
C = np.zeros((0, N, N))
for L in range(LMAX+1):
    C = phi2[None] if L == 0 else np.concatenate([C, np.zeros((1, N, N))])
    E, C = fci(L, C); waves[L] = C; Ecc.append(E-EHF)
    direct.append(np.sum(src[L]*C[L])/(c@C[0]@c))
    El, Dlad = ladder(L); Elad.append(El)
    if L == 0:
        e, u = np.linalg.eigh(Uf[0][:, 1:].T@h[0]@Uf[0][:, 1:]); u = Uf[0][:, 1:]@u
    else:
        e, u = eh[L], Uh[L]
    nolad.append(-np.sum((u.T@src[L]@u)**2/(e[:, None]+e[None, :]-EHF)))
dcc, dlad = np.diff([0.0]+Ecc), np.diff([0.0]+Elad)
f_cc, f_lad, f_no, f_dir = dcc/mp2, dlad/mp2, np.array(nolad)/mp2, np.array(direct)/mp2
c0 = c@C[0]@c; Q = np.eye(N)-phi2
Dfull = C/c0; Dfull[0] = Q@Dfull[0]@Q; Sing = C[0]/c0-phi2-Dfull[0]
assert abs(np.sum(src*Dfull)-Ecc[-1]) < 1e-7          # E_c = <Phi|g|D>

# ---- independent Gaussian-basis HF, MP2, CCSD (tolerance: radial incompleteness)
shells = [(0, 0.1, 16), (1, 0.2, 10), (2, 0.4, 8)]; gauss = []
for L in range(3):
    bas = [[l, [a0*2.0**k, 1.0]] for l, a0, n in shells[:L+1] for k in range(n)]
    mol = gto.M(atom='He 0 0 0', basis={'He': bas}, verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-10; mf.kernel()
    e2 = mp.MP2(mf).kernel()[0]
    mycc = cc.CCSD(mf); mycc.incore_complete = True; mycc.conv_tol = 1e-9; mycc.kernel()
    assert mycc.converged and abs(mf.e_tot-EHF) < 3e-5
    assert abs(e2-mp2[:L+1].sum()) < 1e-4 and abs(mycc.e_corr-Ecc[L]) < 1e-4
    gauss.append((e2, mycc.e_corr))

# ---- coalescence values and predicted coefficients
def coal(Cs, correct=True):
    L = len(Cs)-1
    v = sum(np.sqrt(2*l+1)*np.diag(Cs[l]) for l in range(L+1))/(4*np.pi*w*r**2)
    return v/(1+r/2*(1/(2*L+1)+1/(2*L+3))) if correct else v
Aof = lambda X, Y: 6*np.pi**2*np.sum(w*r**5*X*Y)
Phi = coal(phi2[None], False); Psi = coal(C); Sc = coal(Sing[None], False)
Clad = Dlad.copy(); Clad[0] += phi2; PsiLad = coal(Clad)
A_mp, A_cc = Aof(Phi, Phi), Aof(Psi, Psi)
finf, f1inf, fladinf = A_cc/A_mp, Aof(Phi, Psi/c0)/A_mp, Aof(PsiLad, PsiLad)/A_mp
f_nosing = c0**2*Aof(Psi/c0-Sc, Psi/c0-Sc)/A_mp
raw8, raw12 = [Aof(coal(waves[L], False), coal(waves[L], False)) for L in (8, 12)]
cor8 = Aof(coal(waves[8]), coal(waves[8]))
assert abs(cor8/A_cc-1) < 0.01 and raw8/raw12-1 > 0.02   # cusp-tail correction works
lam = np.arange(LMAX+1)+0.5
def fit(y, lo, powers):
    return np.linalg.lstsq(np.array([lam[lo:]**-p for p in powers]).T, y[lo:], rcond=None)[0]
cm = fit(-mp2*lam**4, 8, (0, 2))
cf, cd, cl = [fit(y, 5, (0, 1, 2)) for y in (f_cc, f_dir, f_lad)]
assert abs(cm[0]/A_mp-1) < 5e-3
for got, pred in ((cf[0], finf), (cd[0], f1inf), (cl[0], fladinf)):
    assert abs(got/pred-1) < 0.02       # neglected lam^-3 and 1/L^2 terms
no_pred = 5/6*Aof(Phi, Phi*r**2*(4*J-J11))/A_mp; no_obs = (f_no[-1]-1)*lam[-1]**2
assert abs(no_obs/no_pred-1) < 0.10 and np.all(f_no > 1)
assert np.all(f_lad < 1) and finf < fladinf < 1 and finf < f1inf < 1
assert f_cc[0] > 1 and f_cc[1] > 1 and np.all(f_cc[2:] < 1) and np.all(np.diff(f_cc[1:]) < 0)
assert abs(f_nosing-finf) < 0.05
inner = (r > 0.05) & (r < 4); D1 = Uf@(-bt/den)@UfT
assert all(np.all(np.diag(D1[l])[inner] < 0) for l in range(1, LMAX+1))
assert np.all((Psi/Phi)[inner] < 1) and np.all(Psi[inner] > 0)

# ---- basis-set errors (missing energy, positive)
lt = np.arange(LMAX+1, 5000)+0.5; tm = cm[0]/lt**4+cm[1]/lt**6
tail_mp, tail_cc = tm.sum(), np.sum(tm*(cf[0]+cf[1]/lt+cf[2]/lt**2))
miss_mp = np.array([tail_mp-mp2[L+1:].sum() for L in range(5)])
miss_cc = np.array([tail_cc-dcc[L+1:].sum() for L in range(5)])
assert miss_cc[0] > miss_mp[0] and np.all(miss_cc[1:] < miss_mp[1:])
res_plain, res_scaled = miss_cc[3]-miss_mp[3], miss_cc[3]-finf*miss_mp[3]
assert abs(res_scaled) < abs(res_plain)

print(f'grid: {N} points, R = 15 bohr, Lmax = {LMAX}, max rel MP2 grid change {grid_err:.1e}')
print(f'E_HF = {EHF:.7f} Eh, eps = {eps:.6f} Eh, J11 = {J11:.6f} Eh')
for L in range(3):
    print(f'L={L} Ec (mEh): MP2 grid {1e3*mp2[:L+1].sum():.3f} Gauss {1e3*gauss[L][0]:.3f};'
          f' CCSD grid {1e3*Ecc[L]:.3f} Gauss {1e3*gauss[L][1]:.3f}')
print(' l dE_MP2(mEh) dE_CCSD(mEh) f_CCSD f_direct f_ladder f_noladder')
for l in range(LMAX+1):
    ds = f'{f_dir[l]:.4f}' if l else '  --  '
    print(f'{l:2d} {1e3*mp2[l]:11.5f} {1e3*dcc[l]:11.5f} {f_cc[l]:.4f} {ds} {f_lad[l]:.4f} {f_no[l]:.4f}')
for rr in (0.25, 0.5, 1.0, 2.0):
    print(f'r = {rr:.2f} bohr: Psi/Phi at coalescence {np.interp(rr, r, Psi/Phi):.3f},'
          f' ladder only {np.interp(rr, r, PsiLad/Phi):.3f}')
print(f'mean r with weight Psi^2 r^5 = {Aof(Psi, Psi*r)/A_cc:.3f} bohr')
print(f'A_MP2: coalescence {A_mp:.5f} Eh, fit {cm[0]:.5f} Eh, lam^-6 coeff {cm[1]:.4f} Eh')
print(f'A_CCSD coalescence = {A_cc:.5f} Eh (from L=8 wave: {cor8:.5f} Eh)')
print(f'A_CCSD uncorrected: L=8 {raw8:.5f} Eh, L=12 {raw12:.5f} Eh')
print(f'f_inf CCSD: coalescence {finf:.4f}, fit {cf[0]:.4f}')
print(f'f_l fit: 1/lam coeff {cf[1]:.3f}, 1/lam^2 coeff {cf[2]:.3f}')
print(f'f_1 direct: coalescence {f1inf:.4f}, fit {cd[0]:.4f}, (c0 f_1)^2 = {(c0*f1inf)**2:.4f}')
print(f'f_inf ladder only: coalescence {fladinf:.4f}, fit {cl[0]:.4f}')
print(f'c0^2 = {c0**2:.5f}, f_inf without singles = {f_nosing:.4f}')
print(f'no ladder (f-1) lam^2: l=12 {no_obs:.3f}, predicted {no_pred:.3f}')
print(f'Ec at L=12: ladder only {1e3*Elad[-1]:.3f} mEh, no ladder {1e3*sum(nolad):.3f} mEh')
print(f'tails beyond L=12: MP2 {1e3*tail_mp:.4f} mEh, CCSD {1e3*tail_cc:.4f} mEh')
print(f'Ec limits: MP2 {1e3*(mp2.sum()-tail_mp):.3f} mEh, CCSD {1e3*(Ecc[-1]-tail_cc):.3f} mEh')
for L in range(5):
    print(f'basis error L={L}: MP2 {1e3*miss_mp[L]:.4f} mEh, CCSD {1e3*miss_cc[L]:.4f} mEh,'
          f' ratio {miss_cc[L]/miss_mp[L]:.3f}')
print(f'L=3 error: MP2 {miss_mp[3]*meV:.2f} meV, CCSD {miss_cc[3]*meV:.2f} meV')
print(f'L=3 residual, plain MP2 tail: {1e3*res_plain:.4f} mEh = {res_plain*meV:.2f} meV')
print(f'L=3 residual, f_inf-scaled tail: {1e3*res_scaled:.4f} mEh = {res_scaled*meV:.2f} meV')
print('finished without a failed check')
```

Running it gives:

```
grid: 134 points, R = 15 bohr, Lmax = 12, max rel MP2 grid change 5.4e-05
E_HF = -2.8616800 Eh, eps = -0.917956 Eh, J11 = 1.025769 Eh
L=0 Ec (mEh): MP2 grid -13.498 Gauss -13.497; CCSD grid -17.349 Gauss -17.348
L=1 Ec (mEh): MP2 grid -32.478 Gauss -32.474; CCSD grid -38.836 Gauss -38.834
L=2 Ec (mEh): MP2 grid -35.672 Gauss -35.663; CCSD grid -41.087 Gauss -41.082
 l dE_MP2(mEh) dE_CCSD(mEh) f_CCSD f_direct f_ladder f_noladder
 0   -13.49782   -17.34877 1.2853   --   0.8463 1.6684
 1   -18.97996   -21.48748 1.1321 1.1739 0.8163 1.5698
 2    -3.19383    -2.25061 0.7047 0.8831 0.6841 1.2334
 3    -0.93334    -0.55423 0.5938 0.7922 0.6313 1.1286
 4    -0.36216    -0.19752 0.5454 0.7504 0.6036 1.0812
 5    -0.16776    -0.08711 0.5193 0.7274 0.5870 1.0558
 6    -0.08777    -0.04417 0.5033 0.7133 0.5761 1.0406
 7    -0.05018    -0.02473 0.4927 0.7040 0.5685 1.0308
 8    -0.03069    -0.01490 0.4853 0.6974 0.5629 1.0242
 9    -0.01980    -0.00950 0.4799 0.6927 0.5586 1.0195
10    -0.01333    -0.00634 0.4757 0.6890 0.5552 1.0160
11    -0.00930    -0.00439 0.4724 0.6862 0.5525 1.0134
12    -0.00668    -0.00314 0.4698 0.6839 0.5503 1.0114
r = 0.25 bohr: Psi/Phi at coalescence 0.766, ladder only 0.806
r = 0.50 bohr: Psi/Phi at coalescence 0.750, ladder only 0.791
r = 1.00 bohr: Psi/Phi at coalescence 0.653, ladder only 0.716
r = 2.00 bohr: Psi/Phi at coalescence 0.397, ladder only 0.514
mean r with weight Psi^2 r^5 = 0.820 bohr
A_MP2: coalescence 0.16579 Eh, fit 0.16559 Eh, lam^-6 coeff -0.3884 Eh
A_CCSD coalescence = 0.07416 Eh (from L=8 wave: 0.07409 Eh)
A_CCSD uncorrected: L=8 0.08104 Eh, L=12 0.07893 Eh
f_inf CCSD: coalescence 0.4473, fit 0.4476
f_l fit: 1/lam coeff 0.185, 1/lam^2 coeff 1.147
f_1 direct: coalescence 0.6653, fit 0.6650, (c0 f_1)^2 = 0.4391
f_inf ladder only: coalescence 0.5281, fit 0.5276
c0^2 = 0.99199, f_inf without singles = 0.4490
no ladder (f-1) lam^2: l=12 1.776, predicted 1.801
Ec at L=12: ladder only -30.131 mEh, no ladder -58.099 mEh
tails beyond L=12: MP2 0.0248 mEh, CCSD 0.0115 mEh
Ec limits: MP2 -37.377 mEh, CCSD -42.044 mEh
basis error L=0: MP2 23.8796 mEh, CCSD 24.6956 mEh, ratio 1.034
basis error L=1: MP2 4.8997 mEh, CCSD 3.2081 mEh, ratio 0.655
basis error L=2: MP2 1.7058 mEh, CCSD 0.9575 mEh, ratio 0.561
basis error L=3: MP2 0.7725 mEh, CCSD 0.4033 mEh, ratio 0.522
basis error L=4: MP2 0.4104 mEh, CCSD 0.2058 mEh, ratio 0.501
L=3 error: MP2 21.02 meV, CCSD 10.97 meV
L=3 residual, plain MP2 tail: -0.3692 mEh = -10.05 meV
L=3 residual, f_inf-scaled tail: 0.0577 mEh = 1.57 meV
finished without a failed check
```
